\section*{Wigner--Baz threshold cusp in the elastic cross section}

\subsection*{Statement}

An electron of mass $m$ scatters from a fixed, non-rotating model molecule with two vibrational states, $v=0$ (channel 1) and $v=1$ (channel 2). The collision energy $E$ is measured from the $v=0$ level, and channel 2 opens at $E=E_t>0$. The wave numbers obey
\begin{equation}
k_1^2=\frac{2mE}{\hbar^2},\qquad k_2^2=\frac{2m(E-E_t)}{\hbar^2}=k_1^2-k_t^2,\qquad k_t^2=\frac{2mE_t}{\hbar^2},
\label{eq:k}
\end{equation}
with $k_1>0$, $k_2>0$ above threshold and $k_2=i|k_2|$ below threshold.

The premises are these.
\begin{enumerate}
\item The electron is in an $s$ wave in both channels, and its radial functions $u_i(r)$, which vanish at $r=0$, satisfy
\begin{equation}
u_i''+k_i^2u_i=\sum_{j=1}^{2}U_{ij}(r)\,u_j ,
\label{eq:radial}
\end{equation}
where $U$ is a real symmetric matrix, independent of $E$, bounded, piecewise continuous, and zero for $r>a$.
\item The matrix $P(E)$ defined in step 1 of the proof is invertible at $E_t$. The element $m_{22}$ of the matrix $M$ defined there is nonzero at $E_t$, and so is $m_{12}$.
\end{enumerate}

Let $S_{11}$ and $S_{21}$ be the flux-normalised amplitudes for leaving in channel 1 and in channel 2 after entering in channel 1. Let $\delta$ be the phase shift at threshold, defined modulo $\pi$ by $S_{11}(E_t)=e^{2i\delta}$. Let $\sigma_{\rm el}$ be the $s$-wave part of the integrated elastic cross section. Then there is a constant $A>0$ such that, as $E\to E_t$,
\begin{equation}
|S_{21}|^2=A\,k_2+O(k_2^2)\quad (E>E_t),
\label{eq:S21claim}
\end{equation}
\begin{equation}
S_{11}=e^{2i\delta}\left(1-\frac{A\,k_2}{2}\right)+O(k_2^2)\quad\mbox{on both sides},
\label{eq:S11claim}
\end{equation}
\begin{equation}
\sigma_{\rm el}=\frac{\pi}{k_t^2}\left[4\sin^2\delta-A\,|k_2|\,c\right]+O(|E-E_t|),
\label{eq:cusp}
\end{equation}
\begin{equation}
c=2\sin^2\delta\quad (E>E_t),\qquad c=\sin 2\delta\quad (E<E_t).
\label{eq:c}
\end{equation}
Since $|k_2|$ is proportional to $|E-E_t|^{1/2}$, the cross section is continuous at $E_t$ but has no finite derivative there. It has a peaked cusp if $\sin2\delta>0$ and a rounded downward step if $\sin2\delta<0$.

\subsection*{Proof}

\paragraph{Step 1: a real symmetric matrix that is smooth at threshold.}
Let $\Phi(r,E)$ be the $2\times2$ matrix solution of (\ref{eq:radial}) with $\Phi(0)=0$ and $\Phi'(0)=1$. Its columns span the solutions that vanish at the origin. The coefficients of (\ref{eq:radial}) are linear in $E$ and the initial data do not depend on $E$, so by Poincar\'e's theorem on linear differential equations with a parameter, $\Phi$ and $\Phi'$ are entire functions of $E$. They are real for real $E$.

For $r>a$ the potential vanishes. Two diagonal matrices of free solutions are
\begin{equation}
F_i(r)=\cos k_ir,\qquad G_i(r)=\frac{\sin k_ir}{k_i},\qquad F_iG_i'-F_i'G_i=1 .
\label{eq:FG}
\end{equation}
Both are even in $k_i$, so their power series contain $k_i^2$ and no odd power of $k_i$. They are therefore entire in $E$, and real below threshold as well as above it. Outside the potential we write $\Phi=FP+GQ$. The Wronskian in (\ref{eq:FG}) gives
\begin{equation}
P=G'\Phi-G\Phi',\qquad Q=F\Phi'-F'\Phi ,
\label{eq:PQ}
\end{equation}
so $P$ and $Q$ are real and entire in $E$. By premise 2, $P$ is invertible at $E_t$, and by continuity also near $E_t$. Hence
\begin{equation}
M(E)=QP^{-1}
\label{eq:M}
\end{equation}
is real and analytic in $E$ near $E_t$.

$M$ is also symmetric. Let $K^2$ be the diagonal matrix of the $k_i^2$, so that $\Phi''=(U-K^2)\Phi$. Since $U-K^2$ is symmetric,
\begin{equation}
\frac{d}{dr}\left(\Phi^T\Phi'-\Phi'^T\Phi\right)=\Phi^T(U-K^2)\Phi-\Phi^T(U-K^2)\Phi=0 .
\end{equation}
The bracket vanishes at $r=0$ and therefore at every $r$. For $r>a$, insertion of $\Phi=FP+GQ$ and use of (\ref{eq:FG}) turn it into $P^TQ-Q^TP$. Thus $P^TQ=Q^TP$. Multiplying by $(P^T)^{-1}$ from the left and by $P^{-1}$ from the right gives $M=M^T$. We write $m_{11}$, $m_{12}=m_{21}$ and $m_{22}$ for its elements.

\paragraph{Step 2: elimination of the new channel.}
Every solution that vanishes at the origin has, for $r>a$ and with a constant vector $b$, the form $u=(F+GM)b$. Splitting sine and cosine into exponentials gives, for $k_i\neq0$,
\begin{equation}
u_i=\frac{i}{2k_i}\left[(Mb)_i-ik_ib_i\right]e^{-ik_ir}-\frac{i}{2k_i}\left[(Mb)_i+ik_ib_i\right]e^{ik_ir}.
\label{eq:inout}
\end{equation}
Above threshold nothing enters in channel 2, so the coefficient of $e^{-ik_2r}$ must vanish. Below threshold $e^{-ik_2r}=e^{|k_2|r}$ grows without bound, so the same coefficient must vanish. On both sides, then,
\begin{equation}
m_{12}b_1+m_{22}b_2=ik_2b_2
\quad\Longrightarrow\quad
b_2=-\frac{m_{12}}{m_{22}-ik_2}\,b_1 .
\label{eq:b2}
\end{equation}
Inserting this in $(Mb)_1=m_{11}b_1+m_{12}b_2$ gives $(Mb)_1=L\,b_1$ with
\begin{equation}
L=m_{11}-\frac{m_{12}^2}{m_{22}-ik_2}.
\label{eq:L}
\end{equation}
The amplitude $S_{11}$ is defined by $u_1\propto e^{-ik_1r}-S_{11}e^{ik_1r}$. From (\ref{eq:inout}),
\begin{equation}
S_{11}=\frac{L+ik_1}{L-ik_1}.
\label{eq:S11}
\end{equation}
One formula thus serves both sides of the threshold, with $k_2$ replaced by $i|k_2|$ below it. The value at $E_t$ itself is the common limit $k_2\to0$.

\paragraph{Step 3: expansion in $k_2$.}
By (\ref{eq:k}), $E-E_t$ is proportional to $k_2^2$. The elements of $M$ and the wave number $k_1=(k_t^2+k_2^2)^{1/2}$ therefore differ from their threshold values by terms $O(k_2^2)$. From here on $m_{ij}$ stands for the threshold values. The one source of a term linear in $k_2$ is the denominator in (\ref{eq:L}). Since $m_{22}\neq0$,
\begin{equation}
\frac{1}{m_{22}-ik_2}=\frac{1}{m_{22}}+\frac{ik_2}{m_{22}^2}+O(k_2^2),
\end{equation}
and so
\begin{equation}
L=M_0-igk_2+O(k_2^2),\qquad M_0=m_{11}-\frac{m_{12}^2}{m_{22}},\qquad g=\frac{m_{12}^2}{m_{22}^2}.
\label{eq:Lexp}
\end{equation}
At threshold (\ref{eq:S11}) becomes $(M_0+ik_t)/(M_0-ik_t)$. This has modulus one because $M_0$ is real, and it equals $e^{2i\delta}$ with
\begin{equation}
k_t\cot\delta=M_0,\qquad \sin^2\delta=\frac{k_t^2}{M_0^2+k_t^2}.
\label{eq:delta}
\end{equation}
The denominator $M_0-ik_t$ is nonzero since $k_t>0$, so $S_{11}$ has a convergent power series in $k_2$ near $k_2=0$. To first order, numerator and denominator of (\ref{eq:S11}) both change by $-igk_2$:
\begin{eqnarray}
S_{11}&=&e^{2i\delta}\left[1-\frac{igk_2}{M_0+ik_t}+\frac{igk_2}{M_0-ik_t}\right]+O(k_2^2)\nonumber\\
&=&e^{2i\delta}\left[1-\frac{2gk_tk_2}{M_0^2+k_t^2}\right]+O(k_2^2).
\label{eq:S11exp}
\end{eqnarray}
The second line uses $(M_0-ik_t)^{-1}-(M_0+ik_t)^{-1}=2ik_t/(M_0^2+k_t^2)$. This is (\ref{eq:S11claim}) with
\begin{equation}
A=\frac{4gk_t}{M_0^2+k_t^2}=\frac{4g\sin^2\delta}{k_t}.
\label{eq:A}
\end{equation}
Since $m_{12}\neq0$, $g>0$. Since $M_0$ is finite, $\sin\delta\neq0$. Hence $A>0$.

\paragraph{Step 4: $A$ is the strength of the inelastic channel.}
Let $E>E_t$. By (\ref{eq:b2}), $(Mb)_2=ik_2b_2$, so the outgoing coefficient of channel 2 in (\ref{eq:inout}) is $b_2$. The incoming coefficient of channel 1 is $i(L-ik_1)b_1/(2k_1)$. The ratio of outgoing to incoming flux carries the factor $k_2/k_1$, so
\begin{equation}
|S_{21}|^2=\frac{k_2}{k_1}\left|\frac{2k_1b_2}{(L-ik_1)b_1}\right|^2
=\frac{4k_1k_2\,m_{12}^2}{(m_{22}^2+k_2^2)\,|L-ik_1|^2}.
\label{eq:S21}
\end{equation}
As $k_2\to0$ the factor multiplying $k_2$ tends to $4gk_t/(M_0^2+k_t^2)=A$, which proves (\ref{eq:S21claim}).

Flux conservation gives the same constant. From (\ref{eq:L}), ${\rm Im}\,L=-m_{12}^2k_2/(m_{22}^2+k_2^2)$, and from (\ref{eq:S11}),
\begin{equation}
1-|S_{11}|^2=\frac{|L-ik_1|^2-|L+ik_1|^2}{|L-ik_1|^2}=\frac{-4k_1\,{\rm Im}\,L}{|L-ik_1|^2}=|S_{21}|^2 .
\label{eq:unit}
\end{equation}
Below threshold $L$ is real and $|S_{11}|=1$. To first order the factor $1-iA|k_2|/2$ is then a pure phase, and the phase shift is $\delta-A|k_2|/4$.

\paragraph{Step 5: the elastic cross section.}
The $s$-wave part of the incident wave $e^{ik_1z}$ is $(e^{ik_1r}-e^{-ik_1r})/(2ik_1r)$. Scattering multiplies its outgoing part by $S_{11}$. The scattered wave is therefore $f\,e^{ik_1r}/r$ with $f=(S_{11}-1)/(2ik_1)$, and integration of $|f|^2$ over all directions gives
\begin{equation}
\sigma_{\rm el}=4\pi|f|^2=\frac{\pi}{k_1^2}\,|1-S_{11}|^2 .
\label{eq:sigma}
\end{equation}
Insert (\ref{eq:S11claim}) and keep the first order in $k_2$:
\begin{eqnarray}
|1-S_{11}|^2&=&|1-e^{2i\delta}|^2+{\rm Re}\left[(1-e^{-2i\delta})\,e^{2i\delta}A k_2\right]+O(k_2^2)\nonumber\\
&=&4\sin^2\delta+A\,{\rm Re}\left[(e^{2i\delta}-1)\,k_2\right]+O(k_2^2).
\label{eq:interf}
\end{eqnarray}
Above threshold $k_2=|k_2|$, and
\begin{equation}
{\rm Re}\left[(e^{2i\delta}-1)k_2\right]=|k_2|(\cos2\delta-1)=-2|k_2|\sin^2\delta .
\end{equation}
Below threshold $k_2=i|k_2|$, and
\begin{equation}
{\rm Re}\left[(e^{2i\delta}-1)\,i|k_2|\right]=-|k_2|\sin2\delta .
\end{equation}
Replacing $k_1^2$ by $k_t^2$ in the prefactor changes the result by $O(k_2^2)$, that is, by $O(|E-E_t|)$. This proves (\ref{eq:cusp}) and (\ref{eq:c}).

\paragraph{Step 6: the shape.}
On each side $\sigma_{\rm el}$ is a power series in $|k_2|$, and (\ref{eq:k}) gives $d|k_2|/dE=\pm m/(\hbar^2|k_2|)$, with the upper sign above threshold. Hence, to leading order,
\begin{equation}
\frac{d\sigma_{\rm el}}{dE}=\mp\frac{\pi A\,c}{k_t^2}\,\frac{m}{\hbar^2|k_2|}.
\label{eq:slope}
\end{equation}
Above threshold $c=2\sin^2\delta>0$, so the slope tends to $-\infty$ as $E$ decreases to $E_t$. Below threshold there are three cases.
\begin{itemize}
\item If $\sin2\delta>0$, the slope tends to $+\infty$ as $E$ rises to $E_t$. The cross section has a peaked cusp.
\item If $\sin2\delta<0$, the slope tends to $-\infty$ from this side too. The cross section falls through $E_t$ with a vertical tangent, which is the rounded step.
\item If $\sin2\delta=0$, then $\cos\delta=0$ because $\sin\delta\neq0$. The square-root term is absent below threshold and present above it.
\end{itemize}

\paragraph{Corollary: the sum of both cross sections.}
With the normalisation of step 5 the inelastic cross section is $\sigma_{\rm in}=(\pi/k_1^2)|S_{21}|^2$. Adding it to (\ref{eq:cusp}) above threshold and using $1-2\sin^2\delta=\cos2\delta$ gives
\begin{equation}
\sigma_{\rm el}+\sigma_{\rm in}=\frac{\pi}{k_t^2}\left[4\sin^2\delta+A\,k_2\cos2\delta\right]+O(k_2^2).
\label{eq:total}
\end{equation}
To first order in $k_2$, the elastic cross section loses $2\sin^2\delta$ times what the inelastic one gains.

\subsection*{Illustration: a model of electron--H$_2$ scattering at the $v=1$ threshold}

The model takes an assumed threshold $E_t=0.5$ eV and assumed threshold values $m_{11}=-11$ nm$^{-1}$, $m_{22}=-11$ nm$^{-1}$ and $m_{12}=4$ nm$^{-1}$. The results below belong to this model. The cross section is wanted at 0.1 meV above and below the threshold.

Equation (\ref{eq:k}) gives $k_t=3.62$ nm$^{-1}$ and, at both energies, $|k_2|=0.0512$ nm$^{-1}$. From (\ref{eq:Lexp}), $M_0=-9.55$ nm$^{-1}$ and $g=0.132$. Equation (\ref{eq:delta}) then gives $\delta=-0.363$ rad, taken between $-\pi/2$ and $\pi/2$, and (\ref{eq:A}) gives $A=0.0184$ nm.

At threshold the elastic cross section is
\begin{equation}
\sigma_{\rm el}(E_t)=\frac{4\pi\sin^2\delta}{k_t^2}=12.1\ \mbox{\AA}^2 .
\end{equation}
Here $\sin2\delta=-0.663$ is negative, so the model shows the rounded step. By (\ref{eq:cusp}) the cross section differs from its threshold value by
\begin{equation}
\Delta\sigma_{\rm below}=0.0150\ \mbox{\AA}^2,\qquad
\Delta\sigma_{\rm above}=-0.00568\ \mbox{\AA}^2 .
\end{equation}

These values can be compared with the unexpanded formula. Since $1-S_{11}=-2ik_1/(L-ik_1)$, equation (\ref{eq:sigma}) becomes $\sigma_{\rm el}=4\pi/|L-ik_1|^2$. Written out, this is
\begin{equation}
\sigma_{\rm el}=4\pi\left[\left(m_{11}-\frac{m_{12}^2}{m_{22}+|k_2|}\right)^2+k_1^2\right]^{-1}\quad (E<E_t),
\end{equation}
\begin{equation}
\sigma_{\rm el}=4\pi\left[\left(m_{11}-\frac{m_{12}^2m_{22}}{m_{22}^2+k_2^2}\right)^2+\left(k_1+\frac{m_{12}^2k_2}{m_{22}^2+k_2^2}\right)^2\right]^{-1}\quad (E>E_t).
\end{equation}
With $M$ held at its threshold value, the differences from $\sigma_{\rm el}(E_t)$ are 0.0153 \AA$^2$ below and −0.00605 \AA$^2$ above. Each agrees with the corresponding first-order value to within a tenth. The elastic cross section thus falls on the way up to the threshold and continues to fall beyond it.